**Powers of the impurity strength in the field-driven density matrix**

The program tests the weak-disorder expansion in which the band-diagonal density matrix starts at $\lambda^{-2}$ and the band-off-diagonal part at $\lambda^0$, where $\lambda$ is the dimensionless impurity strength. The model is a two-dimensional Dirac band with velocity $v$, mass $m$ and Fermi energy $\varepsilon_F$, with $c=m/\varepsilon_F$ and $q^2=1-c^2$, in Hartree atomic units. Exact diagonalization with one point impurity, differentiated in its strength, is asserted to reproduce the first-order elements off-diagonal in wave vector and all band elements of the collision operator; the largest relative deviation is about $3\times10^{-7}$. The intrinsic Hall term $c/(4\pi)$ is asserted against a calculation from finite differences of the occupied-band projector. A self-consistent Green-function ladder at finite $\lambda$ is asserted to give the Boltzmann $\sigma_{xx}$ and the scattering-driven interband term $(c/4\pi)\,2q^2/(1+3c^2)$ within 1% at $\lambda=0.025$, with powers of $\lambda$ within 0.02 of $-2$ and 0. The output shows powers of $-2.0003$ and $-0.0032$. It also shows a band-diagonal Hall share of order $\lambda^0$, which is incomplete because the ladder omits crossed scattering sequences and is driven by the Fermi-surface source alone.

## Program and output

```python
"""Weak-disorder expansion of the field-driven density matrix.

Result under test: for H = H0 + lam*U in a static field, the averaged density
matrix has a band-diagonal part ~ lam^-2 (Boltzmann) and a band-off-diagonal
part ~ lam^0 (intrinsic term plus scattering-driven term).

Model: H0 = v(kx sx + ky sy) + m sz, white-noise disorder with
<U(r)U(r')> = v^2 delta(r-r'), zero temperature, Fermi energy e_f > m.
Hartree atomic units; electron charge -1; field along x; sigma_yx = j_y/E_x.
c = m/e_f, q2 = 1 - c^2, tau = transport time, s = switching rate.
"""
import numpy as np
from numpy.polynomial.legendre import leggauss
from scipy import constants as const

v, m, e_f, lam_example = 0.2, 0.003, 0.005, 0.05
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0 + 0j, -1.0])
ONE = np.eye(2, dtype=complex)
k_f = np.sqrt(e_f**2 - m**2) / v
dos = e_f / (2 * np.pi * v**2)
angles = 2 * np.pi * np.arange(12) / 12


def mat(a):
    """Append two matrix axes to an array of scalars."""
    return np.asarray(a)[..., None, None]


def hamiltonian(kx, ky):
    return v * (mat(kx) * SX + mat(ky) * SY) + m * SZ


def energy(kx, ky):
    return np.sqrt(v**2 * (kx**2 + ky**2) + m**2)


def dagger(a):
    return np.conj(np.swapaxes(a, -1, -2))


def trace_product(a, b):
    return np.einsum('...ij,...ji->...', a, b).real


# ---- Test 1: collision operator against exact diagonalization ----
# One point impurity; averaging over its position keeps the k-diagonal blocks.
def exact_response(levels, potential, source, s):
    e, vec = np.linalg.eigh(np.diag(levels) + potential)
    inner = vec.conj().T @ source @ vec
    inner = inner / (s + 1j * (e[:, None] - e[None, :]))
    return vec @ inner @ vec.conj().T


def test_collision():
    gx, gy = np.meshgrid([-1.4, -0.5, 0.4, 1.3], [-1.1, 0.1, 1.2])
    gx, gy = gx.ravel() * k_f, gy.ravel() * k_f
    nk = gx.size
    e, vec = np.linalg.eigh(hamiltonian(gx, gy))
    levels = e.ravel()
    basis = np.zeros((2 * nk, 2 * nk), complex)
    for i in range(nk):
        basis[2*i:2*i+2, 2*i:2*i+2] = vec[i]
    point = np.kron(np.ones((nk, nk)) / nk, ONE) * e_f
    u = basis.conj().T @ point @ basis
    s = 0.3 * e_f
    n = np.random.default_rng(1).normal(size=2 * nk)
    source = s * np.diag(n).astype(complex)
    x = 3e-4
    plus = exact_response(levels, x * u, source, s)
    minus = exact_response(levels, -x * u, source, s)
    zero = exact_response(levels, 0 * u, source, s)
    first = (plus - minus) / (2 * x)
    second = (plus + minus - 2 * zero) / (2 * x**2)
    gap = levels[:, None] - levels[None, :]
    first_formula = -1j * u * (n[None, :] - n[:, None]) / (s + 1j * gap)
    err_first = abs(first - first_formula).max() / abs(first).max()
    err_diag = err_off = size_diag = size_off = 0.0
    for a in range(2 * nk):
        for b in (2 * (a // 2), 2 * (a // 2) + 1):
            right = (n[b] - n) / (s + 1j * (levels - levels[b]))
            left = (n - n[a]) / (s + 1j * (levels[a] - levels))
            formula = np.sum(u[a, :] * u[:, b] * (right - left))
            exact = -(s + 1j * gap[a, b]) * second[a, b]
            if a == b:
                err_diag = max(err_diag, abs(formula - exact))
                size_diag = max(size_diag, abs(exact))
            else:
                err_off = max(err_off, abs(formula - exact))
                size_off = max(size_off, abs(exact))
    return err_first, err_diag / size_diag, err_off / size_off


# ---- Test 2: clean interband response from the occupied projector ----
def intrinsic_hall():
    t, wt = leggauss(40)
    t, wt = (t + 1) / 2, wt / 2
    k = k_f / t
    weight = k * (k_f / t**2) * wt / (2 * np.pi) / angles.size
    kx = k[:, None] * np.cos(angles)
    ky = k[:, None] * np.sin(angles)
    step = 1e-4 * k[:, None]

    def lower(px, py):
        return (ONE - hamiltonian(px, py) / mat(energy(px, py))) / 2

    drive = (lower(kx + step, ky) - lower(kx - step, ky)) / mat(2 * step)
    e, vec = np.linalg.eigh(hamiltonian(kx, ky))
    inner = dagger(vec) @ drive @ vec
    split = e[..., 1] - e[..., 0]
    rho = np.zeros_like(inner)
    rho[..., 1, 0] = inner[..., 1, 0] / (1j * split)
    rho[..., 0, 1] = inner[..., 0, 1] / (-1j * split)
    rho = vec @ rho @ dagger(vec)
    return -v * np.sum(weight[:, None] * trace_product(SY, rho))


# ---- Test 3: Green-function ladder at finite disorder strength ----
def band_parts(op, kx, ky):
    """Band-diagonal and band-off-diagonal parts of a 2x2 operator."""
    n = hamiltonian(kx, ky) / mat(energy(kx, ky))
    flipped = n @ op @ n
    return (op + flipped) / 2, (op - flipped) / 2


def ladder(lam, cutoff=10 * e_f):
    """sigma_xx (diagonal), sigma_yx (off-diagonal), sigma_yx (diagonal)."""
    w = (lam * v)**2
    node, weight = leggauss(160)
    u_max = np.arcsinh(0.3 / lam**2)
    omega = e_f * (1 + lam**2 * np.sinh(u_max * node))
    d_omega = e_f * lam**2 * np.cosh(u_max * node) * u_max * weight
    sig0 = -0.3j * lam**2 * e_f * np.ones_like(omega)
    sigz = np.zeros_like(sig0)
    for _ in range(60):
        z, mass = omega - sig0, m + sigz
        a = z**2 - mass**2
        loop = (np.log(a) - np.log(a - cutoff**2)) / (4 * np.pi * v**2)
        change = np.max(abs(w * z * loop - sig0))
        sig0, sigz = w * z * loop, w * mass * loop
    assert change < 1e-10 * lam**2 * e_f
    # Fermi-surface source: v_x f'(energy) times the upper-band projector
    rx, ry = k_f * np.cos(angles), k_f * np.sin(angles)
    upper = (ONE + hamiltonian(rx, ry) / e_f) / 2
    source = mat(-dos / angles.size * v**2 * rx / e_f) * upper
    ring_x = band_parts(SX, rx, ry)
    ring_y = band_parts(SY, rx, ry)
    total = np.zeros(3)
    for om, dom, s0, sz in zip(omega, d_omega, sig0, sigz):
        self_energy = s0 * ONE + sz * SZ
        a = (om - s0)**2 - (m + sz)**2
        lo = np.arcsinh(-a.real / a.imag)
        hi = np.arcsinh((cutoff**2 - a.real) / a.imag)
        u = (hi + lo) / 2 + (hi - lo) / 2 * node
        x = np.maximum(a.real + a.imag * np.sinh(u), 0.0)
        dx = a.imag * np.cosh(u) * (hi - lo) / 2 * weight
        wk = (dx / (4 * np.pi * v**2) / angles.size)[:, None]
        kx = np.sqrt(x)[:, None] / v * np.cos(angles)
        ky = np.sqrt(x)[:, None] / v * np.sin(angles)
        g = np.linalg.inv(om * ONE - hamiltonian(kx, ky) - self_energy)
        gr = np.linalg.inv(om * ONE - hamiltonian(rx, ry) - self_energy)
        kernel = np.zeros((2, 2))
        for j, sj in enumerate((SX, SY)):
            summed = np.sum(mat(wk) * (g @ sj @ dagger(g)), axis=(0, 1))
            for i, si in enumerate((SX, SY)):
                kernel[i, j] = trace_product(si, summed) / 2
        ring = gr @ source @ dagger(gr)
        bare = [np.sum(trace_product(si, ring)) / 2 for si in (SX, SY)]
        r = np.linalg.solve(np.eye(2) - w * kernel, np.array(bare))
        sea = w * (g @ (r[0] * SX + r[1] * SY) @ dagger(g))
        sea_x, sea_y = band_parts(SX, kx, ky), band_parts(SY, kx, ky)
        pairs = ((ring_x[0], sea_x[0]), (ring_y[1], sea_y[1]),
                 (ring_y[0], sea_y[0]))
        for i, (op_ring, op_sea) in enumerate(pairs):
            value = np.sum(trace_product(op_ring, ring))
            value += np.sum(wk * trace_product(op_sea, sea))
            total[i] += -v * value * dom / (2 * np.pi)
    return total


# ---- Derived formulas ----
c = m / e_f
q2 = 1 - c**2


def transport_time(lam):
    return 4 / (lam**2 * e_f * (1 + 3 * c**2))


def boltzmann_xx(lam):
    return e_f * transport_time(lam) * q2 / (4 * np.pi)


hall_intrinsic = c / (4 * np.pi)
hall_scattering = hall_intrinsic * 2 * q2 / (1 + 3 * c**2)

err_first, err_diag, err_off = test_collision()
hall_numeric = intrinsic_hall()
strengths = [0.1, 0.05, 0.025]
results = [ladder(lam) for lam in strengths]
slope = np.log(np.abs(results[1] / results[2])) / np.log(2.0)

tau = transport_time(lam_example)
au_time = const.physical_constants['atomic unit of time'][0]
siemens = const.e**2 / const.hbar
sxx = boltzmann_xx(lam_example)
print(f"velocity v = {v} a.u.; mass m = {m} Ha; Fermi energy = {e_f} Ha")
print(f"disorder strength lambda = {lam_example} (dimensionless)")
print(f"Fermi wave number = {k_f:.4f} 1/bohr; c = {c:.3f}; q^2 = {q2:.3f}")
print(f"density of states at Fermi level = {dos:.5f} 1/(Ha bohr^2)")
print(f"transport rate 1/tau = {1/tau:.4e} Ha")
print(f"transport time tau = {tau:.5e} a.u. = {tau*au_time*1e12:.3f} ps")
print(f"band splitting times tau = {2*e_f*tau:.1f} (dimensionless)")
print(f"Boltzmann sigma_xx = {sxx:.4f} e^2/hbar = {sxx*siemens:.4e} S")
print(f"intrinsic sigma_yx, formula = {hall_intrinsic:.6f} e^2/hbar")
print(f"intrinsic sigma_yx, projector = {hall_numeric:.6f} e^2/hbar")
print(f"scattering-driven interband sigma_yx, formula = "
      f"{hall_scattering:.6f} e^2/hbar")
print(f"total interband sigma_yx, formula = "
      f"{hall_intrinsic+hall_scattering:.6f} e^2/hbar")
print("one-impurity exact test, largest relative deviations:")
print(f"  k-off-diagonal first order = {err_first:.1e}")
print(f"  collision operator, band-diagonal = {err_diag:.1e}")
print(f"  collision operator, band-off-diagonal = {err_off:.1e}")
print("ladder with Fermi-surface source, conductivities in e^2/hbar:")
for lam, res in zip(strengths, results):
    print(f"  lambda = {lam}: sigma_xx band-diagonal = {res[0]:.4f}"
          f" (Boltzmann {boltzmann_xx(lam):.4f})")
    print(f"    sigma_yx band-off-diagonal = {res[1]:.6f};"
          f" sigma_yx band-diagonal = {res[2]:.6f}")
print(f"power of lambda, sigma_xx band-diagonal = {-slope[0] * -1:.4f}")
print(f"power of lambda, sigma_yx band-off-diagonal = {slope[1]:.4f}")
print(f"power of lambda, sigma_yx band-diagonal = {slope[2]:.4f}")

# finite differences in the impurity strength limit the first group
assert err_first < 1e-4 and err_diag < 1e-4 and err_off < 1e-4
assert abs(hall_numeric / hall_intrinsic - 1) < 1e-5
# the ladder contains higher orders, of relative size lambda^2
assert abs(results[2][0] / boltzmann_xx(strengths[2]) - 1) < 0.01
assert abs(results[2][1] / hall_scattering - 1) < 0.01
assert abs(slope[0] + 2) < 0.02
assert abs(slope[1]) < 0.02
assert abs(slope[2]) < 0.05 and abs(results[2][2]) > 0.1 * hall_scattering
print("verified")
```

It prints:

```
velocity v = 0.2 a.u.; mass m = 0.003 Ha; Fermi energy = 0.005 Ha
disorder strength lambda = 0.05 (dimensionless)
Fermi wave number = 0.0200 1/bohr; c = 0.600; q^2 = 0.640
density of states at Fermi level = 0.01989 1/(Ha bohr^2)
transport rate 1/tau = 6.5000e-06 Ha
transport time tau = 1.53846e+05 a.u. = 3.721 ps
band splitting times tau = 1538.5 (dimensionless)
Boltzmann sigma_xx = 39.1766 e^2/hbar = 9.5361e-03 S
intrinsic sigma_yx, formula = 0.047746 e^2/hbar
intrinsic sigma_yx, projector = 0.047746 e^2/hbar
scattering-driven interband sigma_yx, formula = 0.029382 e^2/hbar
total interband sigma_yx, formula = 0.077129 e^2/hbar
one-impurity exact test, largest relative deviations:
  k-off-diagonal first order = 2.0e-07
  collision operator, band-diagonal = 1.9e-07
  collision operator, band-off-diagonal = 2.9e-07
ladder with Fermi-surface source, conductivities in e^2/hbar:
  lambda = 0.1: sigma_xx band-diagonal = 9.7839 (Boltzmann 9.7942)
    sigma_yx band-off-diagonal = 0.029036; sigma_yx band-diagonal = 0.013485
  lambda = 0.05: sigma_xx band-diagonal = 39.1667 (Boltzmann 39.1766)
    sigma_yx band-off-diagonal = 0.029296; sigma_yx band-diagonal = 0.013542
  lambda = 0.025: sigma_xx band-diagonal = 156.6963 (Boltzmann 156.7064)
    sigma_yx band-off-diagonal = 0.029361; sigma_yx band-diagonal = 0.013556
power of lambda, sigma_xx band-diagonal = -2.0003
power of lambda, sigma_yx band-off-diagonal = -0.0032
power of lambda, sigma_yx band-diagonal = -0.0015
verified
```
